# Why Band-Gap Errors Need Not Cancel in Band Offsets

**Q:** I have computed a semiconductor–oxide interface with a semilocal functional. Both gaps come out too small, but I used the same functional on both sides. An offset is a difference, so the gap errors should cancel in it. Why should I pay for quasiparticle calculations?

**A:** A difference removes only what is common to both sides. Let us write down what you subtract. The interface is A|B, with B on the right, and I assume that it is nonpolar, undoped and free of electric field deep in each material. Let \(V_M\) be the electrostatic potential energy of an electron, averaged over the atomic oscillations, deep in material \(M\). It contains the nuclei and the Hartree potential, but not the exchange-correlation potential. Let \(\varepsilon_v^M\) and \(\varepsilon_c^M\) be the bulk valence and conduction edges measured from \(V_M\). The edges on a common scale are \(V_M+\varepsilon_v^M\) and \(V_M+\varepsilon_c^M\). Taking B minus A gives

\[
\mathrm{VBO}=\Delta V+\varepsilon_v^B-\varepsilon_v^A,\qquad
\mathrm{CBO}=\Delta V+\varepsilon_c^B-\varepsilon_c^A,
\]

with \(\Delta V=V_B-V_A\). A negative VBO means that the valence edge of B lies lower. The bulk and interface calculations must use the same definition of the average potential, including the same treatment of the cores. Otherwise the reference does not drop out.

**Q:** Then which part of this does a semilocal functional get right?

**A:** Possibly \(\Delta V\), because it depends on the density alone. Let \(N(z)\) be the averaged number density of electrons in excess of neutrality, so that the charge density is \(-eN\). The electrostatic potential obeys \(\phi''=eN/\varepsilon_0\), and \(V=-e\phi\), hence

\[
V''(z)=-\frac{e^2}{\varepsilon_0}N(z).
\]

Choose end points \(\pm L\) deep in the two materials, where \(V'=0\), and integrate by parts:

\[
\Delta V=\int_{-L}^{L}V'\,dz=\bigl[zV'\bigr]_{-L}^{L}-\int_{-L}^{L}zV''\,dz
=\frac{e^2}{\varepsilon_0}\int_{-L}^{L}zN(z)\,dz .
\]

The boundary term vanishes because both ends are field-free. Electrons moved to the right raise the electron energy on the right, as they should. No eigenvalue appears, so a functional with poor gaps can still give a good step if its density is good.

That is a condition, not a guarantee. The constant is \(e^2/\varepsilon_0=18.095\) eV nm. Moving 0.01 electron by 0.2 nm in each interface cell of 0.2 nm² changes the step by

\[
18.095\times\frac{0.01\times0.2}{0.2}\ \text{eV}=0.18\ \text{eV}.
\]

A small error in charge transfer is therefore visible in the offset.

**Q:** Suppose the density is good. Don't the edge errors still cancel?

**A:** To first order, the quasiparticle correction of a state \(n\) is the expectation value

\[
\delta_n=\langle n|\Sigma-v_{xc}|n\rangle ,
\]

where \(\Sigma\) is the energy-dependent self-energy, evaluated at the quasiparticle energy, and \(v_{xc}\) the exchange-correlation potential already used. The four edge states have different orbitals and sit in differently screening surroundings. Nothing in this expression makes their corrections equal.

Call the corrections \(\delta_v^M\) and \(\delta_c^M\), and let \(\Delta\Delta V\) be any change of the step. Replace \(\varepsilon\) by \(\varepsilon+\delta\) and \(\Delta V\) by \(\Delta V+\Delta\Delta V\) in the two offsets, then subtract the originals:

\[
\mathrm{VBO_{QP}}-\mathrm{VBO_{KS}}=\Delta\Delta V+\delta_v^B-\delta_v^A,
\]
\[
\mathrm{CBO_{QP}}-\mathrm{CBO_{KS}}=\Delta\Delta V+\delta_c^B-\delta_c^A .
\]

KS denotes the Kohn–Sham values. The gap corrections are \(g_M=\delta_c^M-\delta_v^M\). Subtracting the first line from the second removes \(\Delta\Delta V\) and leaves \(g_B-g_A\). Knowing both gap errors therefore fixes one combination of the two offset errors, not each of them.

**Q:** And if the two gap corrections happen to be equal?

**A:** Then both offsets move by the same amount, which need not be zero. Take \((\delta_v,\delta_c)=(-1.0,+0.6)\) eV in A and \((-0.2,+1.4)\) eV in B. Both gaps open by 1.6 eV, yet with a fixed step both offsets rise by 0.8 eV. Full cancellation at fixed step requires \(\delta_v^A=\delta_v^B\) and \(\delta_c^A=\delta_c^B\). A junction between two regions of the same material satisfies this trivially. Two chemically similar materials may come close, but that has to be found out for the pair in hand.

**Q:** I am still uneasy. If the density and the electrostatic step are right, can the offset really be wrong by more than an electronvolt?

**A:** Yes, and one can construct such a case. Let \(P\) project on the occupied states of the Kohn–Sham Hamiltonian \(H\) of the whole interface, and let \(Q=1-P\). Let \(D_v\) and \(D_c\) be diagonal in position, equal to \(\delta_v^A,\delta_c^A\) in A and to \(\delta_v^B,\delta_c^B\) in B. Add

\[
\Sigma'=PD_vP+QD_cQ .
\]

Since \(PQ=0\), we have \(P\Sigma'Q=0\). Also \(PHQ=0\), because \(P\) is built from eigenstates of \(H\). The corrected Hamiltonian thus has separate occupied and empty blocks. The top of the occupied block moves by at most the larger \(\delta_v\), and the bottom of the empty block by at least the smaller \(\delta_c\). If the gap stays open, the same subspace is filled, \(P\) is unchanged, and so are the density and the step.

The edges do move. Take a packet \(\psi\) of valence-edge states deep in B. It is occupied, so \(P\psi=\psi\) and \(Q\psi=0\), and it lies where \(D_v=\delta_v^B\). Therefore

\[
\Sigma'\psi=PD_v\psi=\delta_v^BP\psi=\delta_v^B\psi .
\]

The same argument holds for the other three edges.

**Q:** Show me numbers for an actual interface model.

**A:** Take a chain of atomic planes, 0.2 nm apart, with 0.2 nm² per cell. Each plane has a valence-like and a conduction-like orbital and holds two electrons. One transverse wavevector stands for the whole plane. The orbital energies are \(m\mp\Delta\). Hopping to the next plane is \(+b\) between valence orbitals, \(-b\) between conduction orbitals, and \(t\) between unlike ones. Summing over both neighbours, with phase \(k\) per plane, gives the bulk matrix

\[
h(k)=\begin{pmatrix} m-\Delta+2b\cos k & 2t\cos k\\ 2t\cos k & m+\Delta-2b\cos k\end{pmatrix}.
\]

Its eigenvalues are \(m\pm R\), with \(R^2=(\Delta-2bc)^2+4t^2c^2\) and \(c=\cos k\). The derivative is

\[
\frac{dR^2}{dc}=-4b\Delta+8(b^2+t^2)c .
\]

For the parameters below it is negative for all \(c\le1\), so \(R\) is smallest at \(k=0\) and the edges are \(m\pm\sqrt{(\Delta-2b)^2+4t^2}\).

With \(b=0.5\) eV throughout, A has \(m=0\), \(\Delta=1.18\), \(t=0.12\) eV, and B has \(m=0.4\), \(\Delta=3.75\), \(t=0.60\) eV. This gives

\[
\text{A: }\ \pm\sqrt{0.18^2+0.24^2}=\pm0.300\ \text{eV},
\]
\[
\text{B: }\ 0.4\pm\sqrt{2.75^2+1.20^2}=-2.600,\ 3.400\ \text{eV}.
\]

The gaps are 0.6 and 6.0 eV. At the interface, the conduction orbital of A couples to the valence orbital of B with 0.7 eV, and the valence orbital of A to the conduction orbital of B with 0.4 eV. I repeat 41 planes of A and 21 of B periodically. The structure is mirror-symmetric about each layer's central plane, so there is no field there. The plane potentials and populations are then made self-consistent.

**Q:** What step does that give?

**A:** The A side gains 0.026 electron per interface cell, and the step is \(\Delta V=-0.513\) eV. The self-consistent potential and the dipole integral, evaluated as a sum over planes, agree to the printed digits. Hence

\[
\mathrm{VBO_{KS}}=-0.513-2.600+0.300=-2.813\ \text{eV},
\]
\[
\mathrm{CBO_{KS}}=-0.513+3.400-0.300\approx2.588\ \text{eV},
\]

the last digit coming from unrounded values. Edge states read directly from the interface Hamiltonian give \(-2.817\) and 2.591 eV. Confinement in the thinner B layer would produce differences of this sign, although I have not varied the thickness to establish that cause.

Now choose edge corrections \((-0.4,+0.2)\) eV in A and \((-2.2,+0.9)\) eV in B. These are inputs, not results of a self-energy calculation. Using the construction that preserves the density, the shifts are

\[
\delta_v^B-\delta_v^A=-2.2+0.4=-1.8\ \text{eV},\qquad
\delta_c^B-\delta_c^A=0.9-0.2=0.7\ \text{eV}.
\]

The offsets become \(-4.613\) and 3.288 eV; the eigenstates of the corrected interface give \(-4.617\) and 3.291 eV. The density on every plane is unchanged to rounding error. An unchanged step has not protected either offset.

As a contrast, I gave both materials the same shifts, \((-0.8,+0.8)\) eV. Both gaps then open by 1.6 eV, and both offsets keep their Kohn–Sham values. Your cancellation exists, but it needs equal edge shifts.

**Q:** Could I keep the computed valence offset and get the conduction offset from the correct gaps?

**A:** The identity behind that is sound. Since \(E_g^M=\varepsilon_c^M-\varepsilon_v^M\), subtracting the two offset equations gives

\[
\mathrm{CBO}=\mathrm{VBO}+E_g^B-E_g^A .
\]

But if you insert correct gaps and a Kohn–Sham valence offset, you have assumed that the valence corrections cancel. In the model the gap corrections are 0.6 eV in A and 3.1 eV in B, so your conduction offset would be

\[
2.588+3.1-0.6=5.088\ \text{eV},
\]

instead of 3.288 eV. The error of 1.8 eV is larger than the 0.7 eV error of the uncorrected conduction offset. Here, repairing the gaps without placing the edges makes that offset worse.

**Q:** Does a real self-energy leave the density alone?

**A:** Not in general. It can mix occupied and empty states, and then the step must be recomputed if the calculation is to be self-consistent. To see the effect, I applied the same four numbers directly to the valence-like and conduction-like orbitals. Since the bands are hybridized, this correction mixes filled and empty states.

The step changes from \(-0.513\) to \(-0.218\) eV, so \(\Delta\Delta V=+0.294\) eV from the unrounded steps. The offsets are now \(-4.296\) and 3.559 eV. They are not the previous ones plus 0.294 eV, which would be \(-4.319\) and 3.582 eV. The remaining 0.02 eV arises because a hybridized band edge does not move by the full shift of one orbital: the corrected edges follow from the square root above with the new orbital energies.

The smaller step is plausible. The correction separates the conduction orbital of A from the valence orbital of B by a further \(0.2+2.2=2.4\) eV, which should reduce charge transfer between them. I have not isolated that contribution. The size of \(\Delta\Delta V\) belongs to this model and is not an estimate for a real self-energy.

**Q:** So far the good semilocal step is an assumption. Is there a case where one can see it together with poor levels?

**A:** Molecular dipole layers provide a simple one, though not a solid interface. Imagine upright LiF or LiCl molecules, one per nm², with bond lengths held at 0.156 and 0.202 nm. If the molecular dipole is \(ep\), the integral for the step gives \(|\Delta V|=(e^2/\varepsilon_0)\,p/S\), with \(S\) the area per molecule. For LiF, the semilocal functional PBE gives \(p=0.1279\) nm, so

\[
|\Delta V|=18.095\times0.1279/1.0=2.31\ \text{eV}.
\]

The reference is coupled-cluster theory with single and double excitations, CCSD, in the same 6-311++G** basis. Removal and attachment energies come from its equation-of-motion form. Energies are in eV:

| | LiF | LiCl |
|---|---:|---:|
| step, PBE | 2.31 | 2.62 |
| step, CCSD | 2.41 | 2.69 |
| correction to highest filled level | −5.06 | −3.77 |
| correction to lowest empty level | +1.26 | +1.32 |

Relative to CCSD, the PBE steps are low by 4% and 3%, or 0.10 and 0.07 eV. The filled-level corrections are several electronvolts and differ by 1.28 eV between the molecules. The empty-level corrections differ by only 0.06 eV. So the gap error falls unequally on the two edges, and its change from one material to the other sits almost wholly in the filled level.

CCSD is not exact here. Higher excitations are missing, the basis is finite, the cores are frozen, and the density used for the dipole omits orbital relaxation. The table is not converged in the basis to the digits shown. With aug-cc-pVTZ on the halogen, the filled-level corrections become −5.31 and −4.08 eV, a difference of 1.23 eV. The empty-level corrections become +1.22 and +1.29 eV, and the PBE step errors become 0.09 and 0.11 eV, about 4% for both molecules. The pattern stays the same, but individual level corrections move by up to 0.3 eV. The layer estimate also neglects the field of neighbouring molecules. With Hartree–Fock polarizabilities on a square lattice, that field would reduce the step by about 1% for LiF and 3% for LiCl. The latter is comparable with the PBE error, so the absolute steps should not be read more finely. In a solid, screening would also change the level corrections; these molecular values must not be transferred to one.

**Q:** Back to my device. Does 0.7 eV in the conduction offset matter?

**A:** For tunnelling it does. Consider a rectangular barrier of height \(\phi=\mathrm{CBO}\) and thickness \(d\), with electron energy \(E\) above the conduction edge of A and the same mass \(m\) everywhere. Set \(k=\sqrt{2mE}/\hbar\) and \(\kappa=\sqrt{2m(\phi-E)}/\hbar\). Start at the exit with a transmitted wave of unit amplitude, \(\psi(d)=1\), \(\psi'(d)=ik\). Inside the barrier, the part growing towards the entrance is

\[
a\,e^{\kappa(d-x)},\qquad a=\tfrac12\left(1-\frac{ik}{\kappa}\right).
\]

For \(\kappa d\gg1\) it dominates at \(x=0\), where \(\psi'=-\kappa\psi\). The incident amplitude is

\[
\tfrac12\left(\psi+\frac{\psi'}{ik}\right)=\tfrac12\,a\,e^{\kappa d}\left(1+\frac{i\kappa}{k}\right).
\]

The transmission is the inverse square of its modulus:

\[
T\approx\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}e^{-2\kappa d}
=\frac{16E(\phi-E)}{\phi^2}e^{-2\kappa d}.
\]

Take \(d=2\) nm, \(m=0.5\) free-electron masses, and \(E=0.026\) eV, the thermal energy at 300 K. The exponent \(2\kappa d\) is 23.19 for the Kohn–Sham barrier and 26.17 for the corrected one. The exponential alone makes the Kohn–Sham transmission too large by \(e^{2.98}\approx20\), relative to the corrected value. For \(E\ll\phi\) the prefactor scales as \(1/\phi\) and adds a factor \(3.288/2.588=1.27\), giving 25. Solving the wave equation numerically also gives 25.

The 5.088 eV barrier errs the other way. At fixed \(d\), \(m\) and \(E\), its exponent is

\[
26.17\sqrt{\frac{5.088-0.026}{3.288-0.026}}\approx32.6,
\]

so the exponential is too small by a factor of about 600.

**Q:** How close is this to silicon on silicon dioxide?

**A:** The scale is similar, but the model has none of silicon's actual band structure. Its corrected gaps are 1.2 and 9.1 eV, against roughly 1.1 and 9 eV for the real materials. Its corrected offsets, 4.6 eV for holes and 3.3 eV for electrons, compare with rough real values of 4 to 5 and 3 eV. That resemblance follows from the chosen parameters and is no prediction. A 2 nm oxide is thin but realistic, and the mass of 0.5 is a rough effective value.

Real barriers are not rectangular. A 0.5 V drop, or 2.5 MV/cm, changes the exponential ratio from 20 to 23. Letting the decay constant feel both oxide bands, through \(\kappa^2\to\kappa^2[1-(\phi-E)/E_g^B]\), changes it to 30 without the field, if each barrier is given its own oxide gap: 6.0 eV for the Kohn–Sham barrier and 9.1 eV for the corrected one. With 9.1 eV in both, the exponents become 19.66 and 20.96, and the ratio is only about 4. The factor of 20 thus depends on the assumed decay law. Image forces between ideal metal plates, with a rough optical permittivity of 2.1, lower the middle of the barrier by 0.24 eV. Applied uniformly, this reduces the corrected exponent by about \(26.17\times0.24/(2\times3.26)\approx0.96\), with \(\phi-E=3.26\) eV in the denominator, which raises the exponential by a factor of about 2.6. For metal plates that is only a lower bound, and a weak one, because the lowering is smallest at the middle and grows towards each plate. Integrating the position-dependent lowering raises the exponential by about 40 for two metal plates, and by about 27 if one plate is silicon with permittivity 11.7, which screens less than a metal. These figures are rough, since a continuum image potential fails within atomic distances of the electrode. Both barriers are lowered together, so the exponential ratio only moves from 20 to about 26. Raising the electron energy by one further \(kT\) reduces the exponent by only 0.10, but it doubles the factor \(E\) in front, so \(T\) rises by a factor of about 2.2. Real interfaces also vary in bonding, and the estimate of 0.18 eV per 0.01 electron shows how strongly that can move the step.

**Q:** What should I calculate, then?

**A:** Compute the step from the interface density, and compute each bulk edge correction separately, relative to the same average electrostatic potential. Then combine them. If the self-energy calculation updates the density, update the step too. Check the charge transfer when the semilocal gap is so small that the interface becomes falsely metallic, because the density may then be poor.

The line-up must be extended in some cases. At a polar or doped interface the bands bend, so the edges have to be specified at a position. In layers only a few planes thick, confinement shifts the edges and there may be no bulk-like region. Close to the interface, the self-energy itself can differ from either bulk value. The numerical output lists the model inputs and the offsets for each case.

## Computed values

```
plane spacing 0.2 nm, cell area 0.2 nm^2; e^2/eps0 = 18.095 eV nm
planes in A, B: 41, 21
A: orbital mean 0.0, half splitting 1.18, v-c hopping 0.12 eV
B: orbital mean 0.4, half splitting 3.75, v-c hopping 0.6 eV
v-v hopping 0.5 eV; interface hoppings cA-vB 0.7, vA-cB 0.4 eV
A: KS bulk edges v, c = -0.300, 0.300 eV; gap 0.600 eV
A: chosen shifts v, c = -0.4, 0.2 eV; gap correction 0.60 eV
B: KS bulk edges v, c = -2.600, 3.400 eV; gap 6.001 eV
B: chosen shifts v, c = -2.2, 0.9 eV; gap correction 3.10 eV
electrons gained by A side per interface cell: 0.0261
step dV: Poisson -0.5129 eV, dipole sum -0.5129 eV
step per 0.01 electron moved by one plane: 0.181 eV
KS: VBO, CBO = -2.813, 2.588 eV; supercell -2.817, 2.591 eV
QP: VBO, CBO = -4.613, 3.288 eV; supercell -4.617, 3.291 eV
gap correction all in c: VBO, CBO = -2.813, 5.088 eV; supercell -2.817, 5.091 eV
equal shifts: VBO, CBO = -2.813, 2.588 eV; supercell -2.817, 2.591 eV
mixing, self-consistent: VBO, CBO = -4.296, 3.559 eV; supercell -4.301, 3.564 eV
QP minus KS: VBO -1.800 eV, CBO 0.700 eV
equal shifts used: v, c = -0.8, 0.8 eV
largest density change under non-mixing correction: 4.2e-15 electrons
mixing correction: new step -0.2184 eV, change 0.2945 eV
barrier thickness 2.0 nm, mass 0.5 m_e, kT at 300 K 0.0259 eV
tunnelling exponent: KS 23.19, QP 26.17
transmission ratio KS/QP: exponent only 19.6, wave equation 24.9
ratio with 0.5 V drop (2.5 MV/cm): 22.6
ratio with two-band decay in barrier: 30.1
image lowering at mid-barrier, metal plates, eps 2.1: 0.238 eV
change of exponent per kT of electron energy: 0.104
LiF: dipole PBE 0.1279, CCSD 0.1332 e nm
LiF: step at 1.0 nm^2 PBE 2.313, CCSD 2.410, error -0.097 eV
LiF: PBE HOMO -6.157, LUMO -1.583 eV
LiF: EOM-CCSD removal level -11.213, attachment level -0.327 eV
LiF: level corrections v -5.056, c 1.256 eV
LiF: neglected depolarization, fraction of step 0.009
LiCl: dipole PBE 0.1447, CCSD 0.1488 e nm
LiCl: step at 1.0 nm^2 PBE 2.619, CCSD 2.692, error -0.073 eV
LiCl: PBE HOMO -5.898, LUMO -1.856 eV
LiCl: EOM-CCSD removal level -9.671, attachment level -0.537 eV
LiCl: level corrections v -3.772, c 1.319 eV
LiCl: neglected depolarization, fraction of step 0.030
LiCl minus LiF: v correction 1.284 eV, c correction 0.063 eV
LiCl minus LiF: PBE step error 0.024 eV
```
